# Strain shifts at fixed comoving wavevector and the empty lattice: a program that tests the result

```python
"""
Result under test: in an empty lattice strained by x = (1+e)X, the energy at
fixed comoving wavevector kappa shifts to first order in e by
-hbar^2 kappa.e.kappa/m, although a free electron has no physical response to
strain.

Symbols: k = laboratory wavevector, G = reciprocal vector, U = Fourier
coefficient of a cosine lattice potential, D_com and D_lab = energy derivatives
with respect to strain at fixed kappa and at fixed k, v = group velocity,
R = reflection probability. Energies are in eV and lengths in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp

H2M = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # hbar^2/(2m), eV nm^2
a = 0.543                  # rough silicon lattice constant, nm
strain = 0.01
kx = 2 * np.pi / a         # distance from Gamma to X, 1/nm
fraction = 0.85            # rough valley position, in units of Gamma-X
rough_xi = 9.0             # rough size of silicon's uniaxial constant, eV

# ---- Homogeneous strain: labels defined by phases on the lattice vectors ----
cell = 0.5 * a * np.array([[0., 1, 1], [1, 0, 1], [1, 1, 0]])   # rows


def strained_cell(e):
    return cell @ (np.eye(3) + e).T


def energy_same_phases(kappa, e):
    k = np.linalg.solve(strained_cell(e), cell @ kappa)
    return H2M * (k @ k)


def folded_energy_fixed_lab_k(k, integers, e):
    G = 2 * np.pi * np.linalg.solve(strained_cell(e), integers)
    return H2M * np.sum((k + G)**2)


e_general = np.array([[.012, .004, -.002], [.004, -.003, .005],
                      [-.002, .005, .011]])
step = 1e-4
kappa_general = np.array([3.0, -2.0, 7.0])
slope = (energy_same_phases(kappa_general, step * e_general)
         - energy_same_phases(kappa_general, -step * e_general)) / (2 * step)
formula = -2 * H2M * kappa_general @ e_general @ kappa_general
assert abs(slope - formula) < 1e-6

integers = np.array([1., 1., 1.])
G0 = 2 * np.pi * np.linalg.solve(cell, integers)
for k_reduced in (np.zeros(3), np.array([1.0, 0.5, -0.7])):
    slope = (folded_energy_fixed_lab_k(k_reduced, integers, step * e_general)
             - folded_energy_fixed_lab_k(k_reduced, integers,
                                         -step * e_general)) / (2 * step)
    formula = -2 * H2M * (k_reduced + G0) @ e_general @ G0
    assert abs(slope - formula) < 1e-6

e_uniaxial = np.diag([0., 0., strain])
kappa = np.array([0., 0., fraction * kx])
E0 = energy_same_phases(kappa, np.zeros((3, 3)))
exact_shift = energy_same_phases(kappa, e_uniaxial) - E0
linear_shift = -2 * H2M * kappa @ e_uniaxial @ kappa
second_order = 3 * H2M * kappa @ e_uniaxial @ e_uniaxial @ kappa
assert abs((exact_shift - linear_shift) / second_order - 1) < 0.02
gamma_E = folded_energy_fixed_lab_k(np.zeros(3), integers, np.zeros((3, 3)))
gamma_shift = folded_energy_fixed_lab_k(np.zeros(3), integers,
                                        e_uniaxial) - gamma_E

# ---- Explicit count of free levels in a block of cubic cells ----
# The boundaries are periodic up to a fixed phase along each side, which shifts
# the allowed wavevectors by 0.21, 0.34 and 0.43 of their spacing.
n_cells = 60
E_count = 5.0
n = np.arange(-66, 67)


def count_levels(e):
    inverse = np.linalg.inv(np.eye(3) + e)
    metric = inverse.T @ inverse
    x = (n + 0.21)[:, None, None] * kx / n_cells
    y = (n + 0.34)[None, :, None] * kx / n_cells
    z = (n + 0.43)[None, None, :] * kx / n_cells
    square = (metric[0, 0] * x*x + metric[1, 1] * y*y + metric[2, 2] * z*z
              + 2 * metric[0, 1] * x*y + 2 * metric[0, 2] * x*z
              + 2 * metric[1, 2] * y*z)
    return np.count_nonzero(H2M * square < E_count)


count_0 = count_levels(np.zeros((3, 3)))
count_e = count_levels(e_general)
volume_ratio = np.linalg.det(np.eye(3) + e_general)
density_0 = count_0 / (n_cells * a)**3
density_e = count_e / ((n_cells * a)**3 * volume_ratio)
density_free = (E_count / H2M)**1.5 / (6 * np.pi**2)
assert abs(density_0 / density_free - 1) < 1e-3
assert abs(density_e / density_free - 1) < 1e-3
assert abs(count_e / count_0 - volume_ratio) < 2e-3

# ---- Matrix elements of the transformed kinetic energy, by quadrature ----
grid = np.arange(512) * 2 * np.pi / 512     # box of length 2 pi nm


def comoving_element(k_out, k_in, amplitude):
    q = k_out - k_in
    J = 1 + amplitude * np.cos(q * grid)
    dJ = -amplitude * q * np.sin(q * grid)

    def derivative(k):
        return (1j*k / np.sqrt(J) - dJ / (2 * J**1.5)) * np.exp(1j*k*grid)
    return H2M * np.mean(np.conj(derivative(k_out)) * derivative(k_in) / J)


def element_slope(k_out, k_in):
    return ((comoving_element(k_out, k_in, step)
             - comoving_element(k_out, k_in, -step)) / (2 * step)).real


for k_out, k_in in ((1, 1), (3, 3), (3, 1), (4, 2), (5, -1), (1, -1), (2, -2)):
    e_fourier = 1.0 if k_out == k_in else 0.5
    formula = -0.5 * H2M * (k_out + k_in)**2 * e_fourier
    assert abs(element_slope(k_out, k_in) - formula) < 1e-6
forward = element_slope(1, 1)
backward = element_slope(1, -1)

# ---- Reflection from a strain grating: full description and two misreadings --
k_beam = 1.0
periods = 50
length = periods * np.pi / k_beam


def reflection(reading):
    def equations(X, state):
        psi, flux = state
        e = strain * np.sin(2 * k_beam * X)
        if reading == "comoving":
            return [(1 + e) * flux, -k_beam**2 * (1 + e) * psi]
        if reading == "potential":
            return [flux, -k_beam**2 * (1 + 2*e) * psi]
        return [flux / (1 - 2*e), -k_beam**2 * psi]
    solution = solve_ivp(equations, (length, 0), [1 + 0j, 1j * k_beam],
                         method="DOP853", rtol=1e-10, atol=1e-12)
    psi, flux = solution.y[:, -1]
    incident = psi + flux / (1j * k_beam)
    reflected = psi - flux / (1j * k_beam)
    return abs(reflected / incident)**2


R_true = reflection("comoving")
R_potential = reflection("potential")
R_mass = reflection("mass")
R_formula = np.tanh(strain * k_beam * length / 2)**2
assert R_true < 1e-12
assert abs(R_potential - R_formula) < 0.01
assert abs(R_mass - R_formula) < 0.01

# ---- Cosine crystal with period a/2; its zone boundary is at kx ----


def crystal(kappa_1d, e, U, n_max=8):
    m = np.arange(-n_max, n_max + 1)
    k = (kappa_1d + 2 * kx * m) / (1 + e)
    H = np.diag(H2M * k**2) + U * (np.eye(len(m), k=1) + np.eye(len(m), k=-1))
    energies, vectors = np.linalg.eigh(H)
    weights = vectors[:, 0]**2
    return energies, weights @ k, weights @ k**2


def strain_slope(energy):
    # Four-point difference: its error is of fourth order in the step, which
    # matters at a band edge, where the band is sharply curved.
    near = energy(step) - energy(-step)
    far = energy(2 * step) - energy(-2 * step)
    return (8 * near - far) / (12 * step)


def responses(k0, U, n_max=8):
    D_com = strain_slope(lambda e: crystal(k0, e, U, n_max)[0][0])
    D_lab = strain_slope(lambda e: crystal(k0 * (1 + e), e, U, n_max)[0][0])
    energies, mean_k, mean_k2 = crystal(k0, 0, U, n_max)
    k_hbar_v = 2 * H2M * k0 * mean_k
    return D_com, D_lab, k_hbar_v, -2 * H2M * mean_k2, energies[1] - energies[0]


k_valley = fraction * kx
U_model = 1.0
for k0 in (0.4 * kx, k_valley, kx):
    D_com, D_lab, k_hbar_v, kinetic, gap = responses(k0, U_model)
    assert abs(D_com - kinetic) < 1e-4
    assert abs(D_com - (D_lab - k_hbar_v)) < 1e-4
inside = responses(k_valley, U_model)
edge = responses(kx, U_model)
assert abs(edge[2]) < 1e-8 and abs(edge[0] - edge[1]) < 1e-6
basis_change = max(abs(x - y) for x, y in
                   zip(inside[:2] + edge[:2],
                       responses(k_valley, U_model, 12)[:2]
                       + responses(kx, U_model, 12)[:2]))
assert basis_change < 1e-5
weak_1 = responses(k_valley, 0.01)
weak_2 = responses(k_valley, 0.02)
weak_ratio = weak_2[1] / weak_1[1]
assert abs(weak_ratio - 4) < 0.02
assert abs(weak_1[0] + 2 * E0) < 1e-3
edge_weak = responses(kx, 0.01)
assert abs(edge_weak[0] + 2 * H2M * kx**2) < 1e-3
assert abs(edge_weak[4] - 0.02) < 1e-5

# ---- Numbers for the text ----
print(f"lattice constant, rough silicon value: {a:.3f} nm")
print(f"uniaxial strain: {100*strain:.1f} %")
print(f"Gamma-X distance: {kx:.3f} 1/nm")
print(f"wavevector as fraction of Gamma-X: {fraction:.2f}")
print(f"example wavevector: {k_valley:.3f} 1/nm")
print(f"hbar^2/(2m): {H2M:.6f} eV nm^2")
print(f"free energy at example wavevector: {E0:.3f} eV")
print(f"linear shift at fixed kappa: {1000*linear_shift:.2f} meV")
print(f"exact shift at fixed kappa: {1000*exact_shift:.2f} meV")
print(f"second-order strain term: {1000*second_order:.2f} meV")
print(f"apparent constant, linear shift/strain: {linear_shift/strain:.2f} eV")
print(f"silicon uniaxial constant, rough input: {rough_xi:.0f} eV")
print(f"folded (111) level at Gamma: {gamma_E:.2f} eV")
print(f"its shift at reduced k = 0: {1000*gamma_shift:.1f} meV")
print(f"counting energy: {E_count:.1f} eV")
print(f"cubic cells along each side of block: {n_cells}")
print(f"trace of counting strain: {100*np.trace(e_general):.2f} %")
print(f"levels per spin, unstrained: {count_0}")
print(f"levels per spin, strained: {count_e}")
print(f"ratio of level counts: {count_e/count_0:.5f}")
print(f"ratio of volumes: {volume_ratio:.5f}")
print(f"levels per volume, unstrained: {density_0:.3f} 1/nm^3")
print(f"levels per volume, strained: {density_e:.3f} 1/nm^3")
print(f"levels per volume, free formula: {density_free:.3f} 1/nm^3")
print(f"grating: electron wavevector: {k_beam:.1f} 1/nm")
print(f"grating: electron energy: {1000*H2M*k_beam**2:.2f} meV")
print(f"grating: strain amplitude: {100*strain:.1f} %")
print(f"grating: period: {np.pi/k_beam:.3f} nm")
print(f"grating: number of periods: {periods}")
print(f"grating: length: {length:.1f} nm")
print(f"first-order forward element at 1 % uniform strain: {1000*strain*forward:.3f} meV")
print(f"first-order backscattering element, magnitude: {abs(1000*strain*backward):.6f} meV")
print(f"R, full comoving equation: {R_true:.1e}")
print(f"R, shift misread as potential: {R_potential:.4f}")
print(f"R, shift misread as local mass: {R_mass:.4f}")
print(f"R, tanh^2 formula for misreadings: {R_formula:.4f}")
print(f"cosine crystal: period: {a/2:.4f} nm")
print(f"cosine crystal: U: {U_model:.1f} eV")
print(f"at example k, D_com: {inside[0]:.3f} eV")
print(f"at example k, D_lab: {inside[1]:.3f} eV")
print(f"at example k, hbar k v: {inside[2]:.3f} eV")
print(f"at lower band edge, D_com: {edge[0]:.3f} eV")
print(f"at lower band edge, D_lab: {edge[1]:.3f} eV")
print(f"gap at zone boundary: {edge[4]:.3f} eV")
print(f"lower edge, linear shift at 1 % strain: {1000*strain*edge[0]:.1f} meV")
print(f"largest D change, 17 to 25 plane waves: {basis_change:.1e} eV")
print(f"U = 0.01 eV, example k, D_com: {weak_1[0]:.4f} eV")
print(f"U = 0.01 eV, example k, D_lab: {weak_1[1]:.2e} eV")
print(f"D_lab ratio when U doubles to 0.02 eV: {weak_ratio:.3f}")
print(f"U = 0.01 eV, lower edge D_com: {edge_weak[0]:.3f} eV")
print(f"U = 0.01 eV, gap: {1000*edge_weak[4]:.2f} meV")
print("done: every assertion held")
```

It prints:

```
lattice constant, rough silicon value: 0.543 nm
uniaxial strain: 1.0 %
Gamma-X distance: 11.571 1/nm
wavevector as fraction of Gamma-X: 0.85
example wavevector: 9.836 1/nm
hbar^2/(2m): 0.038100 eV nm^2
free energy at example wavevector: 3.686 eV
linear shift at fixed kappa: -73.71 meV
exact shift at fixed kappa: -72.62 meV
second-order strain term: 1.11 meV
apparent constant, linear shift/strain: -7.37 eV
silicon uniaxial constant, rough input: 9 eV
folded (111) level at Gamma: 15.30 eV
its shift at reduced k = 0: -100.5 meV
counting energy: 5.0 eV
cubic cells along each side of block: 60
trace of counting strain: 2.00 %
levels per spin, unstrained: 877863
levels per spin, strained: 895483
ratio of level counts: 1.02007
ratio of volumes: 1.02002
levels per volume, unstrained: 25.385 1/nm^3
levels per volume, strained: 25.386 1/nm^3
levels per volume, free formula: 25.387 1/nm^3
grating: electron wavevector: 1.0 1/nm
grating: electron energy: 38.10 meV
grating: strain amplitude: 1.0 %
grating: period: 3.142 nm
grating: number of periods: 50
grating: length: 157.1 nm
first-order forward element at 1 % uniform strain: -0.762 meV
first-order backscattering element, magnitude: 0.000000 meV
R, full comoving equation: 0.0e+00
R, shift misread as potential: 0.4301
R, shift misread as local mass: 0.4302
R, tanh^2 formula for misreadings: 0.4301
cosine crystal: period: 0.2715 nm
cosine crystal: U: 1.0 eV
at example k, D_com: -7.920 eV
at example k, D_lab: -1.946 eV
at example k, hbar k v: 5.973 eV
at lower band edge, D_com: -10.249 eV
at lower band edge, D_lab: -10.249 eV
gap at zone boundary: 1.999 eV
lower edge, linear shift at 1 % strain: -102.5 meV
largest D change, 17 to 25 plane waves: 6.5e-10 eV
U = 0.01 eV, example k, D_com: -7.3715 eV
U = 0.01 eV, example k, D_lab: -2.55e-04 eV
D_lab ratio when U doubles to 0.02 eV: 4.000
U = 0.01 eV, lower edge D_com: -10.203 eV
U = 0.01 eV, gap: 20.00 meV
done: every assertion held
```
